# Internal heating of back-cooled phosphor layers: ceramic versus silicone: a numerical check

```python
"""Steady heating of a back-cooled phosphor layer.

Result under test: heat q per area, deposited uniformly in a layer of
thickness L and conductivity k, with a fixed back temperature and an
insulated front, makes the front hotter than the back by q*L/(2*k).
x = (distance from the cooled back)/L. Units are SI, except wavelengths in nm.
The program also tests and sizes corrections: absorption profile, filling,
k(T), front loss, falling efficiency, finite spot, settling time and bond.
Material parameters are round, rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import k1

q = 20.0e4
L = 100.0e-6
k_ceramic, k_silicone = 10.0, 0.2
T_back, T_ambient, T_reference = 400.0, 300.0, 300.0


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def solve_layer(k, profile=None, feedback=0.0, h=0.0, excess=0.0, k_law=None):
    """Return front rise and mean rise from the heat-balance equations."""
    def rhs(x, y):
        conductivity = k if k_law is None else k_law(y[0])
        shape = np.ones_like(x) if profile is None else profile(x)
        return np.vstack((q * L * y[1] / conductivity,
                          -shape * (1 + feedback * y[0])))

    def boundary(back, front):
        return np.array([back[0], front[1] + h * (excess + front[0]) / q])

    x = np.linspace(0, 1, 41)
    solution = solve_bvp(rhs, boundary, x, np.vstack((0 * x, 1 - x)),
                         tol=1e-8, max_nodes=20000)
    assert solution.success
    midpoints = (np.arange(2000) + 0.5) / 2000
    return solution.y[0, -1], solution.sol(midpoints)[0].mean()


# Headline result
materials = {"ceramic": k_ceramic, "silicone": k_silicone}
rise = {name: q * L / (2 * k) for name, k in materials.items()}
mean_rise = {name: q * L / (3 * k) for name, k in materials.items()}
for name, k in materials.items():
    numeric_front, numeric_mean = solve_layer(k)
    assert close(numeric_front, rise[name], 1e-6)
    assert close(numeric_mean, mean_rise[name], 1e-5)
assert close(rise["ceramic"], 1.0, 1e-9)
assert close(rise["silicone"], 50.0, 1e-9)

# Heat budget and efficiency falling with temperature
pump_nm, emission_nm = 450.0, 560.0
quantum_efficiency, efficiency_slope = 0.95, 5.0e-4
stokes_ratio = pump_nm / emission_nm
heat_fraction = 1 - quantum_efficiency * stokes_ratio
absorbed_pump = q / heat_fraction
beta = efficiency_slope * stokes_ratio / heat_fraction
feedback_rise = {}
for name, k in materials.items():
    m = np.sqrt(beta * q * L / k)
    assert m < np.pi / 2
    feedback_rise[name] = (1 / np.cos(m) - 1) / beta
    assert close(solve_layer(k, feedback=beta)[0], feedback_rise[name], 1e-5)

# Exponential absorption, light entering at the front or at the back
tau = 2.0
entry_depth = 1 / tau - 1 / np.expm1(tau)
norm = tau / (1 - np.exp(-tau))
front_entry = {n: q * L * (1 - entry_depth) / k for n, k in materials.items()}
back_entry = {n: q * L * entry_depth / k for n, k in materials.items()}
for name, k in materials.items():
    value = solve_layer(k, profile=lambda x: norm * np.exp(-tau * (1 - x)))[0]
    assert close(value, front_entry[name], 1e-5)
    value = solve_layer(k, profile=lambda x: norm * np.exp(-tau * x))[0]
    assert close(value, back_entry[name], 1e-5)

# Ceramic conductivity inversely proportional to absolute temperature
hot_ceramic = T_back * np.expm1(q * L / (2 * k_ceramic * T_reference))
value = solve_layer(k_ceramic, k_law=lambda t:
                    k_ceramic * T_reference / (T_back + t))[0]
assert close(value, hot_ceramic, 1e-5)

# Convection and radiation from the front
h_convection, emissivity = 10.0, 0.9
excess = T_back - T_ambient
front_h, loss_rise = {}, {}
for name, k in materials.items():
    T_front = T_back + rise[name]
    front_h[name] = h_convection + emissivity * constants.sigma * (
        T_front**4 - T_ambient**4) / (T_front - T_ambient)
    biot = front_h[name] * L / k
    loss_rise[name] = (rise[name] - biot * excess) / (1 + biot)
    value = solve_layer(k, h=front_h[name], excess=excess)[0]
    assert close(value, loss_rise[name], 1e-5)


# Silicone filled with phosphor grains
def maxwell(k_m, k_p, phi):
    return k_m * (k_p + 2*k_m + 2*phi*(k_p - k_m)) / (
        k_p + 2*k_m - phi*(k_p - k_m))


def sphere_array(k_m, k_p, phi, n=20):
    """Conductivity of a simple cubic array, from one eighth of its cell."""
    c = (np.arange(n) + 0.5) / (2 * n)
    X, Y, Z = np.meshgrid(c, c, c, indexing="ij")
    radius = (3 * phi / (4 * np.pi))**(1 / 3)
    inside = X**2 + Y**2 + Z**2 < radius**2
    cond = np.where(inside, k_p, k_m)
    index = np.arange(n**3).reshape(n, n, n)
    diagonal = np.zeros(n**3)
    rows, cols, entries = [], [], []
    for axis in range(3):
        low = np.take(index, np.arange(n - 1), axis=axis).ravel()
        high = np.take(index, np.arange(1, n), axis=axis).ravel()
        ka, kb = cond.ravel()[low], cond.ravel()[high]
        g = 2 * ka * kb / (ka + kb) / n
        np.add.at(diagonal, low, g)
        np.add.at(diagonal, high, g)
        rows += [low, high]
        cols += [high, low]
        entries += [-g, -g]
    bottom, top = index[:, :, 0].ravel(), index[:, :, -1].ravel()
    g_bottom = 2 * cond.ravel()[bottom] / n
    g_top = 2 * cond.ravel()[top] / n
    diagonal[bottom] += g_bottom
    diagonal[top] += g_top
    source = np.zeros(n**3)
    source[top] = g_top
    rows.append(index.ravel())
    cols.append(index.ravel())
    entries.append(diagonal)
    matrix = coo_matrix((np.concatenate(entries),
                         (np.concatenate(rows), np.concatenate(cols)))).tocsc()
    T = spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")
    return np.sum(g_bottom * T[bottom]), inside.mean()


phi, grain_radius = 0.30, 5.0e-6
k_filled = maxwell(k_silicone, k_ceramic, phi)
k_array, phi_array = sphere_array(k_silicone, k_ceramic, phi)
# 8 %: stepped sphere surfaces plus interactions absent from Maxwell's formula
assert close(k_array, maxwell(k_silicone, k_ceramic, phi_array), 0.08)
filled_rise = q * L / (2 * k_filled)
grain_rise = q / L / phi * grain_radius**2 / (3 * k_silicone)
# Sum of point-source temperatures over a ball, seen from its surface
ball = dblquad(lambda r, mu: r, 0, 1, lambda mu: 0, lambda mu: 2 * mu)[0] / 2
assert close(q / L / phi * grain_radius**2 / k_silicone * ball,
             grain_rise, 1e-8)


# Finite heated spot
def spot_factor(a_over_L):
    n = np.arange(200)
    mu = (n + 0.5) * np.pi
    return np.sum(4 * (-1.0)**n / mu**3 *
                  (1 - mu * a_over_L * k1(mu * a_over_L)))


def spot_numeric(a_over_L, n=30, r_max=7):
    d, nr = 1 / n, r_max * n
    r = (np.arange(nr) + 0.5) * d
    inner = np.arange(nr) * d / (r * d**2)
    outer = np.arange(1, nr + 1) * d / (r * d**2)
    outer[-1] = 0
    radial = diags([-inner[1:], inner + outer, -outer[:-1]], [-1, 0, 1])
    main = np.full(n, 2.0)
    main[0], main[-1] = 3, 1
    axial = diags([-np.ones(n-1), main, -np.ones(n-1)], [-1, 0, 1]) / d**2
    matrix = kron(radial, identity(n)) + kron(identity(nr), axial)
    source = np.repeat((r < a_over_L).astype(float), n)
    return 2 * spsolve(matrix.tocsc(), source).reshape(nr, n)[0, -1]


spot_radius = 0.5e-3
narrow_formula, narrow_numeric = spot_factor(1.0), spot_numeric(1.0)
assert close(narrow_formula, narrow_numeric, 5e-3)  # finite grid spacing
wide_factor = spot_factor(spot_radius / L)

# Slowest settling time; rough density times specific heat
heat_capacity = {"ceramic": 4550.0 * 600.0, "silicone": 1100.0 * 1400.0}
n = 300
main = np.full(n, 2.0)
main[0], main[-1] = 3, 1
lowest = eigh_tridiagonal(main * n**2, -np.ones(n-1) * n**2,
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
settling = {}
for name, k in materials.items():
    settling[name] = 4 * L**2 * heat_capacity[name] / (np.pi**2 * k)
    assert close(L**2 * heat_capacity[name] / (k * lowest),
                 settling[name], 1e-4)

# Silicone bond below a ceramic plate, resolved in cells of one micrometre
bond = 10.0e-6
bond_rise = q * bond / k_silicone
dz = 1.0e-6
n_bond, n_plate = round(bond / dz), round(L / dz)
cell_k = np.r_[np.full(n_bond, k_silicone), np.full(n_plate, k_ceramic)]
cell_heat = np.r_[np.zeros(n_bond), np.full(n_plate, q * dz / L)]
g = 2 * cell_k[:-1] * cell_k[1:] / (cell_k[:-1] + cell_k[1:]) / dz
main = np.r_[2 * cell_k[0] / dz, g] + np.r_[g, 0]
stack = np.diag(main) - np.diag(g, 1) - np.diag(g, -1)
stack_rise = np.linalg.solve(stack, cell_heat)[-1]
assert close(stack_rise, bond_rise + rise["ceramic"], 1e-3)

print(f"Deposited heat: {q/1e4:.1f} W/cm2")
print(f"Layer thickness: {L*1e6:.0f} um")
print(f"Volume heating: {q/L:.2e} W/m3")
print(f"Half of heat times thickness: {q*L/2:.2f} W/m")
for name, k in materials.items():
    print(f"{name}: conductivity {k:.1f} W/(m K)")
    print(f"{name}: front rise {rise[name]:.2f} K")
    print(f"{name}: mean rise {mean_rise[name]:.2f} K")
print(f"Pump, mean emission wavelength: {pump_nm:.0f}, {emission_nm:.0f} nm")
print(f"Quantum efficiency: {quantum_efficiency:.2f}")
print(f"Heat fraction of absorbed pump: {heat_fraction:.3f}")
print(f"Absorbed blue irradiance: {absorbed_pump/1e4:.1f} W/cm2")
print(f"Optical depth: {tau:.1f}; centroid depth / L: {entry_depth:.4f}")
for name in materials:
    print(f"{name}: rise, light from front {front_entry[name]:.2f} K")
    print(f"{name}: rise, light from back {back_entry[name]:.2f} K")
print(f"Grain volume fraction: {phi:.2f}; radius {grain_radius*1e6:.1f} um")
print(f"Filled silicone, Maxwell: {k_filled:.3f} W/(m K)")
print(f"Sphere array, numerical: {k_array:.3f} W/(m K)")
print(f"Sphere array, volume fraction: {phi_array:.4f}")
print(f"Filled silicone: front rise {filled_rise:.1f} K")
print(f"Isolated grain above its surroundings: {grain_rise:.2f} K")
print(f"Back, ambient temperature: {T_back:.0f}, {T_ambient:.0f} K")
print(f"Ceramic with k proportional to 1/T: rise {hot_ceramic:.2f} K")
print(f"Convection: {h_convection:.0f} W/(m2 K); emissivity {emissivity:.1f}")
for name in materials:
    print(f"{name}: front loss coefficient {front_h[name]:.1f} W/(m2 K)")
    print(f"{name}: rise with front loss {loss_rise[name]:.3f} K")
print(f"Efficiency loss per kelvin: {efficiency_slope:.1e} 1/K")
print(f"Relative heat increase per kelvin: {beta:.2e} 1/K")
for name in materials:
    print(f"{name}: rise with feedback {feedback_rise[name]:.3f} K")
print(f"Spot radius: {spot_radius*1e3:.1f} mm; factor {wide_factor:.5f}")
print(f"Spot radius = L: series {narrow_formula:.4f}, "
      f"grid {narrow_numeric:.4f}")
for name in materials:
    print(f"{name}: heat capacity {heat_capacity[name]/1e6:.2f} MJ/(m3 K)")
    print(f"{name}: settling time {settling[name]*1e3:.2f} ms")
print(f"Silicone bond: {bond*1e6:.0f} um; added rise {bond_rise:.1f} K")
print(f"Ceramic plus bond, numerical: {stack_rise:.2f} K")
print("all assertions hold")
```

It prints:

```
Deposited heat: 20.0 W/cm2
Layer thickness: 100 um
Volume heating: 2.00e+09 W/m3
Half of heat times thickness: 10.00 W/m
ceramic: conductivity 10.0 W/(m K)
ceramic: front rise 1.00 K
ceramic: mean rise 0.67 K
silicone: conductivity 0.2 W/(m K)
silicone: front rise 50.00 K
silicone: mean rise 33.33 K
Pump, mean emission wavelength: 450, 560 nm
Quantum efficiency: 0.95
Heat fraction of absorbed pump: 0.237
Absorbed blue irradiance: 84.5 W/cm2
Optical depth: 2.0; centroid depth / L: 0.3435
ceramic: rise, light from front 1.31 K
ceramic: rise, light from back 0.69 K
silicone: rise, light from front 65.65 K
silicone: rise, light from back 34.35 K
Grain volume fraction: 0.30; radius 5.0 um
Filled silicone, Maxwell: 0.436 W/(m K)
Sphere array, numerical: 0.447 W/(m K)
Sphere array, volume fraction: 0.3001
Filled silicone: front rise 22.9 K
Isolated grain above its surroundings: 0.28 K
Back, ambient temperature: 400, 300 K
Ceramic with k proportional to 1/T: rise 1.34 K
Convection: 10 W/(m2 K); emissivity 0.9
ceramic: front loss coefficient 19.0 W/(m2 K)
ceramic: rise with front loss 0.981 K
silicone: front loss coefficient 21.2 W/(m2 K)
silicone: rise with front loss 48.427 K
Efficiency loss per kelvin: 5.0e-04 1/K
Relative heat increase per kelvin: 1.70e-03 1/K
ceramic: rise with feedback 1.001 K
silicone: rise with feedback 53.800 K
Spot radius: 0.5 mm; factor 0.99853
Spot radius = L: series 0.5945, grid 0.5944
ceramic: heat capacity 2.73 MJ/(m3 K)
ceramic: settling time 1.11 ms
silicone: heat capacity 1.54 MJ/(m3 K)
silicone: settling time 31.21 ms
Silicone bond: 10 um; added rise 10.0 K
Ceramic plus bond, numerical: 11.00 K
all assertions hold
```
